# Finding the prefactor and coverage-dependent barrier from several desorption spectra: test program

```python
"""
Result under test: first-order desorption spectra r = nu*theta*exp(-E(theta)/kT)
from several initial coverages fix both the constant prefactor nu and the barrier
curve E(theta): only the true nu lets one curve reproduce all the spectra.
theta: coverage (ML), r: desorption rate (ML/s), T: temperature (K),
BETA: heating rate (K/s), KB: Boltzmann constant (eV/K), SIGMA: noise of r (ML/s).
Synthetic data come from an adaptive solver and a non-polynomial barrier; the
analysis sees only the signal and the temperature. Energies are in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline

KB = sc.k / sc.e
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
AU_TIME = sc.physical_constants["atomic unit of time"][0]
BETA = 5.0
SIGMA = 3e-5
LOG_NU = 13.0
THETA0 = np.array([0.15, 0.30, 0.45, 0.60, 0.80, 1.00])
T = np.arange(400.0, 1101.0, 2.0)
MIN_COVERAGE = 0.05
LN10 = np.log(10.0)


def true_barrier(theta):
    return 1.3 + 1.3 * np.exp(-theta / 0.6)


def make_spectra(decades_per_ml=0.0, lag=0.0):
    """Signals and true coverages, one column per initial coverage."""
    def rate_constant(temp, theta):
        log_nu = LN10 * (LOG_NU + decades_per_ml * theta)
        return np.exp(log_nu - true_barrier(theta) / (KB * temp))

    signals, coverages = [], []
    for start in THETA0:
        def slope(temp, y):
            theta = np.exp(y[0])
            k = rate_constant(temp, theta)
            if lag == 0.0:
                return [-k / BETA]
            return [-k / BETA, (k * theta - y[1]) / (BETA * lag)]
        y0 = [np.log(start)] if lag == 0.0 else [np.log(start), 0.0]
        sol = solve_ivp(slope, (T[0], T[-1]), y0, method="LSODA",
                        t_eval=T, rtol=1e-9, atol=1e-11)
        assert sol.success
        theta = np.exp(sol.y[0])
        signals.append(rate_constant(T, theta) * theta if lag == 0.0 else sol.y[1])
        coverages.append(theta)
    return np.array(signals).T, np.array(coverages).T


def coverage_from_area(temp, signal):
    area = CubicSpline(temp, signal).antiderivative()
    return (area(temp[-1]) - area(temp)) / BETA


def simulate(temp, ln_nu, coef, start):
    """Runge-Kutta in ln(theta) for all trial prefactors and spectra at once."""
    ln_nu = ln_nu[:, None]

    def rate_constant(t, log_theta):
        x = 2.0 * np.exp(log_theta) - 1.0
        energy = coef[0][:, None]
        for c in coef[1:]:
            energy = energy * x + c[:, None]
        return np.exp(ln_nu - energy / (KB * t))

    y = np.log(start)[None, :] + np.zeros_like(ln_nu)
    out = []
    h = temp[1] - temp[0]
    for t in temp:
        k1 = rate_constant(t, y)
        out.append(k1 * np.exp(y))
        k2 = rate_constant(t + h / 2, y - h / 2 * k1 / BETA)
        k3 = rate_constant(t + h / 2, y - h / 2 * k2 / BETA)
        k4 = rate_constant(t + h, y - h * k3 / BETA)
        y = y - h / 6 * (k1 + 2 * k2 + 2 * k3 + k4) / BETA
    return np.array(out)


def analyse(temp, signal, degree=6):
    """Invert, merge into one barrier curve, simulate, select the prefactor."""
    cov = coverage_from_area(temp, signal)
    kt = KB * temp[:, None] * np.ones_like(signal)
    use = (signal > 10 * SIGMA) & (cov > MIN_COVERAGE)
    weight = signal[use] / kt[use]
    part_a = kt[use] * np.log(cov[use] / signal[use])
    basis = np.vander(2 * cov[use] - 1, degree + 1) * weight[:, None]
    target = np.column_stack([part_a * weight, kt[use] * weight])
    fit = np.linalg.lstsq(basis, target, rcond=None)[0]
    resid = target - basis @ fit
    ln_nu_linear = -(resid[:, 0] @ resid[:, 1]) / (resid[:, 1] @ resid[:, 1])
    compare = cov > MIN_COVERAGE

    def misfit(log_nu):
        ln_nu = LN10 * np.asarray(log_nu)
        coef = fit[:, [0]] + fit[:, [1]] * ln_nu[None, :]
        model = simulate(temp, ln_nu, coef, cov[0])
        diff = (model - signal[:, None, :]) ** 2 * compare[:, None, :]
        return np.sqrt(diff.sum(axis=(0, 2)) / compare.sum()) / SIGMA

    coarse = np.arange(10.0, 16.01, 0.5)
    chi_coarse = misfit(coarse)
    fine = coarse[np.argmin(chi_coarse)] + np.linspace(-0.5, 0.5, 11)
    chi_fine = misfit(fine)
    i = int(np.clip(np.argmin(chi_fine), 1, len(fine) - 2))
    a, b, c = chi_fine[i - 1:i + 2] ** 2
    best = fine[i] + 0.5 * (fine[1] - fine[0]) * (a - c) / (a - 2 * b + c)
    coef_best = fit[:, 0] + fit[:, 1] * LN10 * best
    return {"log_nu": best, "linear": ln_nu_linear / LN10,
            "chi": misfit([best])[0], "coarse": dict(zip(coarse, chi_coarse)),
            "points": int(compare.sum()),
            "barrier": lambda th: np.polyval(coef_best, 2 * np.asarray(th) - 1)}


def at_coverage(signal, column, theta):
    """Temperature and ln(r/theta) where one spectrum passes a coverage."""
    cov = coverage_from_area(T, signal)[:, column]
    r = signal[:, column]
    ok = (r > 10 * SIGMA) & (cov > MIN_COVERAGE)
    temp = float(CubicSpline(cov[ok][::-1], T[ok][::-1])(theta))
    return temp, float(CubicSpline(T[ok], np.log(r[ok]))(temp)) - np.log(theta)


clean, clean_cov = make_spectra()
print("initial coverages (ML):", THETA0)
print(f"heating rate {BETA} K/s, sampling {T[1]-T[0]} K, noise {SIGMA:.1e} ML/s")
print(f"true log10(nu s) {LOG_NU}, true barrier at 0 and 1 ML: "
      f"{true_barrier(0.0):.3f}, {true_barrier(1.0):.3f} eV")
print("peak temperatures (K):", T[np.argmax(clean, axis=0)])
print(f"largest signal {clean.max():.5f} ML/s")

# A wrong trial prefactor separates the barriers inverted at equal coverage.
lam = np.log(100.0)
ln_trial = LN10 * LOG_NU + lam
t1, y1 = at_coverage(clean, 2, 0.40)
t2, y2 = at_coverage(clean, 5, 0.40)
e1, e2 = KB * t1 * (ln_trial - y1), KB * t2 * (ln_trial - y2)
assert abs((e1 - e2) - KB * (t1 - t2) * lam) < 3e-4
assert abs(e1 - e2) > 3e-3
e_mean, t_mean = (e1 + e2) / 2, (t1 + t2) / 2
factor = np.exp(ln_trial - e_mean / (KB * t1) - y1)
assert abs(factor - np.exp(lam * (1 - t_mean / t1))) < 5e-3
print(f"at 0.40 ML: T = {t1:.2f} K (from 0.45 ML), {t2:.2f} K (from 1.00 ML)")
print(f"  barriers for nu 100 times too large: {e1:.4f}, {e2:.4f} eV; "
      f"true {true_barrier(0.40):.4f} eV")
print(f"  rate from their mean / true rate at the lower T: {factor:.4f}")

# One spectrum alone accepts a wrong prefactor; the other spectra expose it.
cov_all = coverage_from_area(T, clean)
top = (clean[:, 5] > 10 * SIGMA) & (cov_all[:, 5] > 0.01)
cov_top = cov_all[top, 5][::-1]
e_top = KB * T[top] * (ln_trial + np.log(cov_all[top, 5] / clean[top, 5]))
top_curve = CubicSpline(cov_top, e_top[::-1])


def replay(column, first):
    """Largest error (ML/s) of a spectrum simulated with the 1.00 ML curve."""
    def k(temp, theta):
        e = top_curve(np.clip(theta, cov_top[0], cov_top[-1]))
        return np.exp(ln_trial - e / (KB * temp))
    sol = solve_ivp(lambda t, y: -k(t, np.exp(y)) / BETA, (T[first], T[-1]),
                    [np.log(cov_all[first, column])], method="LSODA",
                    t_eval=T[first:], rtol=1e-8, atol=1e-10, max_step=2.0)
    theta = np.exp(sol.y[0])
    keep = cov_all[first:, column] > MIN_COVERAGE
    return np.abs(k(T[first:], theta) * theta - clean[first:, column])[keep].max()


own = replay(5, int(np.argmax(top)))
others = np.array([replay(column, 0) for column in range(5)])
print("curve from the 1.00 ML spectrum alone, nu 100 times too large:")
print(f"  largest error / noise: own spectrum {own/SIGMA:.3f}, others",
      np.round(others / SIGMA, 1))
print(f"  largest error / peak: own spectrum {own/clean[:, 5].max():.5f}, others",
      np.round(others / clean[:, :5].max(axis=0), 4))
assert own < SIGMA
assert others.min() > 3 * SIGMA

# Noise-free recovery, by simulation and by the closed-form scatter minimum.
ref = analyse(T, clean)
grid = np.linspace(0.05, 0.95, 19)
print(f"noise-free log10(nu s): simulation {ref['log_nu']:.4f}, "
      f"closed form {ref['linear']:.4f}")
assert abs(ref["log_nu"] - LOG_NU) < 0.02
assert abs(ref["linear"] - LOG_NU) < 0.02
assert np.max(np.abs(ref["barrier"](grid) - true_barrier(grid))) < 0.004

# Noisy spectra: the first set is the worked example, the rest give the scatter.
rng = np.random.default_rng(12345)
noisy_sets = [clean + SIGMA * rng.standard_normal(clean.shape) for _ in range(24)]
runs = [analyse(T, s) for s in noisy_sets]
example = runs[0]
logs = np.array([run["log_nu"] for run in runs])
mids = np.array([float(run["barrier"](0.5)) for run in runs])
linear = np.array([run["linear"] for run in runs])
error = np.max(np.abs(example["barrier"](grid) - true_barrier(grid)))
print(f"noisy example, {example['points']} points, rms misfit / noise and "
      "rise of chi-square:")
rise = {}
for trial in (11.0, 12.0, 13.0, 14.0, 15.0):
    chi = example["coarse"][trial]
    rise[trial] = example["points"] * (chi**2 - example["chi"]**2)
    print(f"  log10(nu s) = {trial:.0f}: {chi:.3f}, {rise[trial]:.1f}")
print(f"selected log10(nu s) {example['log_nu']:.3f}, misfit {example['chi']:.3f}")
print(f"selected nu {10**example['log_nu']:.3e} 1/s = "
      f"{10**example['log_nu']*AU_TIME:.3e} atomic units")
for th in (0.10, 0.25, 0.50, 0.75, 0.95):
    print(f"  barrier at {th:.2f} ML: {float(example['barrier'](th)):.4f} eV, "
          f"true {true_barrier(th):.4f} eV")
print(f"barrier at 0.50 ML in hartree: {mids[0]/HARTREE:.5f}")
print(f"largest barrier error, 0.05 to 0.95 ML: {error:.4f} eV")
print(f"{len(runs)} noise sets: log10(nu s) mean {logs.mean():.4f}, "
      f"standard deviation {logs.std(ddof=1):.4f}")
print(f"  closed form: mean {linear.mean():.4f}, "
      f"standard deviation {linear.std(ddof=1):.4f}")
print(f"  barrier at 0.50 ML: standard deviation {mids.std(ddof=1):.5f} eV")
assert abs(example["log_nu"] - LOG_NU) < 0.2 and error < 0.04
assert abs(logs.mean() - LOG_NU) < 0.1 and logs.std(ddof=1) < 0.15
assert example["chi"] < 1.3
# In an ideal least-squares fit a rise of 25 is five standard deviations of one
# parameter; here it is about four, judged by the scatter over the noise sets.
assert min(rise[11.0], rise[15.0]) > 25
for degree in (4, 8):
    other_fit = analyse(T, noisy_sets[0], degree)
    print(f"polynomial degree {degree}: log10(nu s) {other_fit['log_nu']:.3f}, "
          f"misfit {other_fit['chi']:.3f}")
alone = analyse(T, noisy_sets[0][:, [5]])
print(f"1.00 ML spectrum alone, degree 6: misfit {alone['coarse'][13.0]:.3f} at 13, "
      f"{alone['coarse'][15.0]:.3f} at 15")

# Neglected effects, put into clean spectra and analysed as if absent.
DENSITY, DIPOLE = 0.07, 1.0            # per square angstrom at 1 ML; e*angstrom
WORK, IONISATION, MAX_DROP = 5.2, 5.1, 2.7   # eV, rough sodium-on-tungsten values
drop_slope = 4 * np.pi * (DIPOLE / BOHR) * (DENSITY * BOHR**2) * HARTREE
assert abs(drop_slope - sc.e * DIPOLE * DENSITY * 1e10 / sc.epsilon_0) < 1e-5
work = WORK - MAX_DROP * (1 - np.exp(-drop_slope * clean_cov / MAX_DROP))
ion_ratio = 0.5 * np.exp((work - IONISATION) / (KB * T[:, None]))
row = int(np.argmin(np.abs(clean_cov[:, 5] - MIN_COVERAGE)))
print(f"ion model: density {DENSITY} per A^2, dipole {DIPOLE} e*A, work function "
      f"{WORK} eV,")
print(f"  ionisation energy {IONISATION} eV, largest drop {MAX_DROP} eV, "
      f"initial slope {drop_slope:.2f} eV/ML")
print(f"  ion/neutral ratio at {clean_cov[row, 5]:.3f} ML, {T[row]:.0f} K: "
      f"{ion_ratio[row, 5]:.2e}")
LAG, OFFSET, BASELINE, DECADES = 0.3, 5.0, 2e-5, 1.0
varying = make_spectra(decades_per_ml=DECADES)[0]
cases = {
    "undetected ions": analyse(T, clean / (1 + ion_ratio)),
    f"detector lag {LAG} s": analyse(T, make_spectra(lag=LAG)[0]),
    f"thermometer {OFFSET} K high": analyse(T + OFFSET, clean),
    f"baseline {BASELINE:.0e} ML/s": analyse(T, clean + BASELINE),
    f"nu rising {DECADES} decade/ML": analyse(T, varying),
}
print("neglected effect: shift of log10 nu, of barrier at 0.50 ML (eV), misfit/noise")
for name, res in cases.items():
    shift = float(res["barrier"](0.5) - ref["barrier"](0.5))
    print(f"  {name}: {res['log_nu']-ref['log_nu']:+.3f}, {shift:+.4f}, "
          f"{res['chi']:.3f}")
assert LOG_NU < res["log_nu"] < LOG_NU + DECADES

# Pairs of spectra at equal coverage recover a coverage-dependent prefactor.
for column, theta in ((2, 0.42), (4, 0.76)):
    ta, ya = at_coverage(varying, column, theta)
    tb, yb = at_coverage(varying, 5, theta)
    local = (ta * ya - tb * yb) / (ta - tb) / LN10
    print(f"local log10(nu s) at {theta:.2f} ML: {local:.4f}, "
          f"true {LOG_NU + DECADES * theta:.4f}")
    assert abs(local - (LOG_NU + DECADES * theta)) < 0.03

print("all tests passed")
```

Output:

```
initial coverages (ML): [0.15 0.3  0.45 0.6  0.8  1.  ]
heating rate 5.0 K/s, sampling 2.0 K, noise 3.0e-05 ML/s
true log10(nu s) 13.0, true barrier at 0 and 1 ML: 2.600, 1.546 eV
peak temperatures (K): [862. 778. 712. 658. 606. 568.]
largest signal 0.02299 ML/s
at 0.40 ML: T = 674.70 K (from 0.45 ML), 683.67 K (from 1.00 ML)
  barriers for nu 100 times too large: 2.2352, 2.2388 eV; true 1.9674 eV
  rate from their mean / true rate at the lower T: 0.9699
curve from the 1.00 ML spectrum alone, nu 100 times too large:
  largest error / noise: own spectrum 0.000, others [ 7.   9.9 13.2 17.2 22.7]
  largest error / peak: own spectrum 0.00000, others [0.0416 0.0391 0.0393 0.0402 0.0393]
noise-free log10(nu s): simulation 13.0004, closed form 13.0000
noisy example, 1494 points, rms misfit / noise and rise of chi-square:
  log10(nu s) = 11: 6.016, 52503.7
  log10(nu s) = 12: 2.964, 11561.1
  log10(nu s) = 13: 1.025, 6.0
  log10(nu s) = 14: 2.842, 10502.4
  log10(nu s) = 15: 5.120, 37602.0
selected log10(nu s) 12.977, misfit 1.023
selected nu 9.484e+12 1/s = 2.294e-04 atomic units
  barrier at 0.10 ML: 2.3964 eV, true 2.4004 eV
  barrier at 0.25 ML: 2.1536 eV, true 2.1570 eV
  barrier at 0.50 ML: 1.8621 eV, true 1.8650 eV
  barrier at 0.75 ML: 1.6699 eV, true 1.6725 eV
  barrier at 0.95 ML: 1.5646 eV, true 1.5669 eV
barrier at 0.50 ML in hartree: 0.06843
largest barrier error, 0.05 to 0.95 ML: 0.0042 eV
24 noise sets: log10(nu s) mean 13.0027, standard deviation 0.0119
  closed form: mean 13.0133, standard deviation 0.0341
  barrier at 0.50 ML: standard deviation 0.00150 eV
polynomial degree 4: log10(nu s) 12.967, misfit 1.028
polynomial degree 8: log10(nu s) 12.973, misfit 1.023
1.00 ML spectrum alone, degree 6: misfit 1.002 at 13, 2.515 at 15
ion model: density 0.07 per A^2, dipole 1.0 e*A, work function 5.2 eV,
  ionisation energy 5.1 eV, largest drop 2.7 eV, initial slope 12.67 eV/ML
  ion/neutral ratio at 0.049 ML, 898 K: 1.39e-03
neglected effect: shift of log10 nu, of barrier at 0.50 ML (eV), misfit/noise
  undetected ions: +0.021, -0.0042, 0.294
  detector lag 0.3 s: +0.013, +0.0061, 0.015
  thermometer 5.0 K high: +0.124, +0.0304, 0.039
  baseline 2e-05 ML/s: -0.052, -0.0049, 0.722
  nu rising 1.0 decade/ML: +0.608, +0.0134, 0.510
local log10(nu s) at 0.42 ML: 13.4200, true 13.4200
local log10(nu s) at 0.76 ML: 13.7600, true 13.7600
all tests passed
```
